# Photoassociation Line Strengths, Wavefunction Nodes and the Scattering Length: test program

```python
"""
Photoassociation line strengths and nodes of the ground scattering wave.

Result under test: for an excited level v (unit-normalized phi_v) and an
energy-normalized s-wave ground wave f_E,
    |<phi_v|f_E>|^2 ~ (dE_v/dv) * f_E(R_C)^2 / D'(R_C),
    D = V_e - V_g,   D(R_C) = E_v - E   (R_C is the Condon point).
A node found in the spectrum then gives the scattering length a through the
zero-energy wave in the -C6/R^6 tail. An improved reading point is
    R_star = (2 R_t + R_C)/3 + 4 KIN R_t^2 / (9 C3),
with R_t the outer turning point of level v; the last term comes from the
bend of the excited potential -C3/R^3.
Energies are in eV and lengths in angstrom; KIN = hbar^2/(2 mu).
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gamma, jv

MASS = 20000.0            # reduced mass in electron masses
C6, C3 = 1000.0, 20.0     # eV A^6, eV A^3
E_COLL = 1.0e-10          # collision energy, eV
SIGMA = 5.85              # zero of the main ground potential, A
KIN = const.hbar**2 / (2 * MASS * const.m_e) / const.e * 1e20
BETA = (C6 / KIN) ** 0.25
BOHR = const.physical_constants["Bohr radius"][0] * 1e10

STEP, STRIDE, R_START = 0.01, 8, 4.2
R_FINE = R_START + STEP * np.arange(99581)       # reaches 1000 A
N_NEAR = 12581                                   # part below 130 A
GRID = R_FINE[STRIDE:11581:STRIDE]               # grid for excited levels
DX = STEP * STRIDE


def v_ground(r, sigma):
    return C6 * (sigma**6 / r**12 - 1 / r**6)


def v_excited(r, core):
    return -C3 / r**3 + core * C6 * SIGMA**6 / r**12


def bend_shift(r_turn):
    """Outward shift of the reading point from the bend of -C3/R^3."""
    return 4 * KIN * r_turn**2 / (9 * C3)


def integrate_wave(sigma, energy):
    """Numerov integration outward from inside the repulsive wall."""
    w = 1 + STEP**2 * (energy - v_ground(R_FINE, sigma)) / KIN / 12
    w = w.tolist()
    f = [0.0, 1e-25]
    for n in range(1, len(w) - 1):
        f.append(((12 - 10 * w[n]) * f[n] - w[n - 1] * f[n - 1]) / w[n + 1])
    return np.array(f)


def energy_normalized(sigma, energy):
    f = integrate_wave(sigma, energy)
    k = np.sqrt(energy / KIN)
    ends = [49580, len(f) - 1]
    kr = k * R_FINE[ends]
    coef = np.linalg.solve(np.column_stack([np.sin(kr), np.cos(kr)]), f[ends])
    f = f * np.sqrt(1 / (np.pi * KIN * k)) / np.hypot(*coef)
    return f * np.sign(f[-1])


def zero_energy_wave(sigma):
    """Wave scaled to unit slope at long range, and scattering length."""
    f = integrate_wave(sigma, 0.0)
    f = f / ((f[-1] - f[-10001]) / (R_FINE[-1] - R_FINE[-10001]))
    return f, R_FINE[-1] - f[-1]


def excited_levels(core):
    """Bound levels by diagonalization in a sinc basis."""
    n = len(GRID)
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(d == 0, 1, d).astype(float)
    ham = np.where(d == 0, np.pi**2 / 3, 2 * (1.0 - 2 * (d % 2)) / safe**2)
    ham = ham * KIN / DX**2
    ham[np.arange(n), np.arange(n)] += v_excited(GRID, core)
    en, vec = eigh(ham, subset_by_value=(-0.04, -6e-5))
    for j in range(len(en)):                     # outer lobe made positive
        big = np.abs(vec[:, j]) > 0.3 * np.abs(vec[:, j]).max()
        vec[:, j] *= np.sign(vec[np.nonzero(big)[0][-1], j])
    index = np.arange(len(en))
    spacing = CubicSpline(index, en)(index, 1)
    r_turn = np.array([brentq(lambda r: v_excited(r, core) - e, 7, 125)
                       for e in en])
    return dict(core=core, en=en, vec=vec, spacing=spacing, r_turn=r_turn)


def spectrum(lev, sigma, wave, energy):
    """Overlaps, Condon points and overlaps scaled to read the wave."""
    def diff(r):
        return v_excited(r, lev["core"]) - v_ground(r, sigma)
    overlap = lev["vec"].T @ wave[STRIDE:11581:STRIDE] * np.sqrt(DX)
    r_c = np.array([brentq(lambda r: diff(r) - (e - energy), 7, 125)
                    for e in lev["en"]])
    slope = (diff(r_c + 1e-3) - diff(r_c - 1e-3)) / 2e-3
    scaled = overlap * np.sqrt(slope / lev["spacing"])
    r_star = (2 * lev["r_turn"] + r_c) / 3 + bend_shift(lev["r_turn"])
    return dict(overlap=overlap, r_c=r_c, slope=slope, scaled=scaled,
                r_star=r_star)


def nodes(x, y):
    roots = np.sort(CubicSpline(x, y).roots(extrapolate=False))
    return roots[(roots > 9) & (roots < 60)]


def length_from_node(r):
    x = BETA**2 / (2 * r**2)
    ratio = jv(-0.25, x) / jv(0.25, x)
    return BETA / 2 * gamma(0.75) / gamma(1.25) * ratio


levels = excited_levels(1.0)
wave = energy_normalized(SIGMA, E_COLL)
near = CubicSpline(R_FINE[:N_NEAR], wave[:N_NEAR])
spec = spectrum(levels, SIGMA, wave, E_COLL)
r_c, r_star = spec["r_c"], spec["r_star"]
use = (r_c > 15) & (r_c < 55)

# Exact identity: the difference potential averages to its Condon value.
diff_grid = v_excited(GRID, 1.0) - v_ground(GRID, SIGMA)
worst_identity = 0.0
for j in np.nonzero(use)[0]:
    terms = (levels["vec"][:, j] * wave[STRIDE:11581:STRIDE]
             * (diff_grid - levels["en"][j] + E_COLL))
    worst_identity = max(worst_identity,
                         abs(terms.sum()) / np.abs(terms).sum())
assert worst_identity < 1e-5

# Area of the outer part of phi_v; a smooth window removes the inner wall lobe.
window = 0.5 * (1 + np.tanh((GRID - 9) / 0.7))
area = (levels["vec"].T @ window) * np.sqrt(DX)
h = 1e-3
slope_e = (v_excited(levels["r_turn"] + h, 1.0)
           - v_excited(levels["r_turn"] - h, 1.0)) / (2 * h)
area_error = np.abs(area / np.sqrt(levels["spacing"] / slope_e) - 1)[use].max()
assert area_error < 0.01

# Reflection formula, with errors measured against the local wave envelope.
k_local = np.sqrt((E_COLL - v_ground(r_c, SIGMA)) / KIN)
envelope = np.hypot(near(r_c), near(r_c, 1) / k_local)
err_condon = (np.abs(spec["scaled"] - near(r_c)) / envelope)[use].max()
err_star = (np.abs(spec["scaled"] - near(r_star)) / envelope)[use].max()
assert err_condon < 0.05
assert err_star < 0.015 and err_star < 0.5 * err_condon

# Nodes read from the spectrum against nodes of the integrated wave.
true_nodes = nodes(R_FINE[:N_NEAR], wave[:N_NEAR])[-3:]
condon_nodes = nodes(r_c, spec["scaled"])[-3:]
star_nodes = nodes(r_star, spec["scaled"])[-3:]
gap = CubicSpline(r_c, levels["r_turn"] - r_c)(condon_nodes)
bend = bend_shift(condon_nodes + gap)
shift = true_nodes - condon_nodes
assert len(shift) == 3
assert np.all(np.abs(shift - 2 * gap / 3 - bend) < 0.1 * gap + 0.002)

# At energies this low (about 1 to 5 microkelvin) strengths grow as the
# square root of the energy and the node hardly moves.
wave4 = energy_normalized(SIGMA, 4 * E_COLL)
spec4 = spectrum(levels, SIGMA, wave4, 4 * E_COLL)
strong = use & (np.abs(near(r_c)) > 0.3 * np.abs(near(r_c[use])).max())
ratio4 = (spec4["overlap"] / spec["overlap"])[strong] ** 2
assert strong.sum() >= 3 and np.all(np.abs(ratio4 - 2) < 0.02)
node4 = nodes(spec4["r_c"], spec4["scaled"])[-1]
assert abs(node4 - condon_nodes[-1]) < 0.01

# Bessel form of the zero-energy wave against direct integration.
f_zero, a_main = zero_energy_wave(SIGMA)
tail = (R_FINE > 20) & (R_FINE < 200)
rt = R_FINE[tail]
xt = BETA**2 / (2 * rt**2)
bessel = np.sqrt(rt) * (gamma(0.75) * np.sqrt(BETA / 2) * jv(-0.25, xt)
                        - a_main * gamma(1.25) * np.sqrt(2 / BETA)
                        * jv(0.25, xt))
bessel_error = np.abs(bessel - f_zero[tail]).max()
assert bessel_error < 0.1

# Only the excited core is changed: levels move, the node does not.
levels_b = excited_levels(0.8)
spec_b = spectrum(levels_b, SIGMA, wave, E_COLL)
node_b = nodes(spec_b["r_c"], spec_b["scaled"])[-1]
pick = int(np.argmin(np.abs(r_c - condon_nodes[-1])))
level_move = np.abs(levels_b["en"] - levels["en"][pick]).min()
assert level_move > 0.02 * levels["spacing"][pick]
assert abs(node_b - condon_nodes[-1]) < 0.01

# Only the ground core is changed: the outermost node below 60 A changes with
# the scattering length. At sigma = 6.00 A it is the former next inner node,
# since the old outermost one has left the region as a diverged.
rows = []
for sigma in (5.80, SIGMA, 6.00):
    a_true = zero_energy_wave(sigma)[1]
    sp = spectrum(levels, sigma, energy_normalized(sigma, E_COLL), E_COLL)
    n_c = nodes(sp["r_c"], sp["scaled"])[-1]
    n_s = nodes(sp["r_star"], sp["scaled"])[-1]
    a_c, a_s = length_from_node(n_c), length_from_node(n_s)
    assert abs(a_c - a_true) < 2.5 and abs(a_s - a_true) < 0.5
    rows.append((sigma, a_true, n_c, a_c, n_s, a_s))
assert np.ptp([row[2] for row in rows]) > 5

print(f"reduced mass {MASS:.0f} electron masses")
print(f"C6 = {C6:.0f} eV A^6, C3 = {C3:.0f} eV A^3, sigma = {SIGMA} A")
print(f"collision energy {E_COLL:.1e} eV")
print(f"hbar^2/(2 mu) = {KIN:.5e} eV A^2, beta = {BETA:.3f} A")
print(f"1/k at the collision energy = {np.sqrt(KIN / E_COLL):.0f} A")
print("levels: binding (eV), R_C (A), R_t (A), spacing dE/dv (eV),")
print("        strength direct (1/eV), strength by reflection (1/eV)")
for j in np.nonzero((r_c > 27) & (r_c < 55))[0]:
    refl = levels["spacing"][j] * near(r_c[j]) ** 2 / spec["slope"][j]
    print(f"  {-levels['en'][j]:.4e} {r_c[j]:7.3f} {levels['r_turn'][j]:7.3f}"
          f" {levels['spacing'][j]:.3e} {spec['overlap'][j]**2:.4e}"
          f" {refl:.4e}")
print("nodes (A): true, read at R_C, read at R_star, R_t - R_C, bend term")
for t, c, s, g, b in zip(true_nodes, condon_nodes, star_nodes, gap, bend):
    print(f"  {t:.4f} {c:.4f} {s:.4f} {g:.4f} {b:.4f}")
print(f"largest identity residual, relative: {worst_identity:.1e}")
print(f"largest relative error of outer-lobe area: {area_error:.1e}")
print(f"largest wave error / envelope, read at R_C: {err_condon:.4f}")
print(f"largest wave error / envelope, read at R_star: {err_star:.4f}")
print(f"strength ratio at 4E and E, strong lines: {ratio4.min():.4f} to {ratio4.max():.4f}")
print(f"outer node read at R_C with energy 4E: {node4:.4f} A")
print(f"largest Bessel-wave error, unit-slope wave: {bessel_error:.4f} A")
print(f"excited wall times 0.8: outer node at R_C {node_b:.4f} A")
print(f"  from old level near the node to closest new level: {level_move:.2e} eV")
print("ground cores (A): sigma, a direct, node R_C, a from it,")
print("                  node R_star, a from it")
for row in rows:
    print("  {:.2f} {:.3f} {:.3f} {:.3f} {:.3f} {:.3f}".format(*row))
print(f"main scattering length: direct {a_main:.3f} A"
      f" = {a_main / BOHR:.2f} bohr")
print(f"  from spectrum at R_star {rows[1][5]:.3f} A"
      f" = {rows[1][5] / BOHR:.2f} bohr")
print("PASS")
```

Running it gives:

```
reduced mass 20000 electron masses
C6 = 1000 eV A^6, C3 = 20 eV A^3, sigma = 5.85 A
collision energy 1.0e-10 eV
hbar^2/(2 mu) = 1.90499e-04 eV A^2, beta = 47.866 A
1/k at the collision energy = 1380 A
levels: binding (eV), R_C (A), R_t (A), spacing dE/dv (eV),
        strength direct (1/eV), strength by reflection (1/eV)
  9.0855e-04  28.005  28.026 1.254e-04 1.9433e+02 1.9511e+02
  7.9018e-04  29.341  29.361 1.116e-04 1.6911e+02 1.6985e+02
  6.8499e-04  30.775  30.793 9.901e-05 1.3613e+02 1.3679e+02
  5.9177e-04  32.316  32.331 8.762e-05 9.8312e+01 9.8861e+01
  5.0940e-04  33.973  33.988 7.730e-05 5.9674e+01 6.0088e+01
  4.3683e-04  35.761  35.774 6.799e-05 2.5650e+01 2.5912e+01
  3.7311e-04  37.693  37.705 5.960e-05 3.5742e+00 3.6695e+00
  3.1734e-04  39.785  39.796 5.207e-05 3.4407e+00 3.3506e+00
  2.6871e-04  42.055  42.064 4.532e-05 3.9020e+01 3.8719e+01
  2.2646e-04  44.524  44.533 3.929e-05 1.2950e+02 1.2895e+02
  1.8991e-04  47.217  47.224 3.392e-05 3.0187e+02 3.0101e+02
  1.5841e-04  50.160  50.167 2.916e-05 5.9442e+02 5.9316e+02
  1.3140e-04  53.387  53.392 2.495e-05 1.0619e+03 1.0601e+03
nodes (A): true, read at R_C, read at R_star, R_t - R_C, bend term
  12.8157 12.7458 12.8155 0.1034 0.0007
  17.2791 17.2402 17.2790 0.0564 0.0013
  38.7840 38.7702 38.7840 0.0111 0.0064
largest identity residual, relative: 1.5e-11
largest relative error of outer-lobe area: 1.1e-04
largest wave error / envelope, read at R_C: 0.0217
largest wave error / envelope, read at R_star: 0.0042
strength ratio at 4E and E, strong lines: 1.9975 to 2.0008
outer node read at R_C with energy 4E: 38.7680 A
largest Bessel-wave error, unit-slope wave: 0.0027 A
excited wall times 0.8: outer node at R_C 38.7702 A
  from old level near the node to closest new level: 5.83e-06 eV
ground cores (A): sigma, a direct, node R_C, a from it,
                  node R_star, a from it
  5.80 23.326 30.589 23.292 30.605 23.322
  5.85 35.592 38.770 35.571 38.784 35.588
  6.00 -44.596 21.563 -45.973 21.589 -44.619
main scattering length: direct 35.592 A = 67.26 bohr
  from spectrum at R_star 35.588 A = 67.25 bohr
PASS
```
